# Spontaneous emission of a dipole into one lossless guided mode: test program

```python
"""
Spontaneous emission of a dipole into one lossless guided mode (Gaussian units).
Result under test, both directions summed, linear dipole d = e*x:
    rate = 4 pi omega d^2 n_g / (hbar c eps A)
    A = integral(eps_w |E|^2) / (eps |n.E|^2), eps and E taken at the emitter
n_g: group index; eps_w = (1/(2 omega)) d(omega^2 eps)/d omega; n: dipole direction.
Relative to bulk: (3/(4 pi)) (n_g/n) (lambda/n)^2 / A, n = sqrt(eps) at the emitter.
Guide: round silicon wire in silica, HE11 mode. Lengths in um, k0 = omega/c in 1/um.
Independent road: pole of the classical field that a point dipole sends back to itself.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import jv, jvp, kv, kvp, hankel1, h1vp, jn_zeros

WAVELENGTH, DIAMETER = 1.55, 0.36
N_SI, N_CLAD, OSCILLATOR_EV = 3.48, 1.444, 4.0
DIPOLE_LENGTH = 1e-4
HBARC = sc.hbar * sc.c / sc.e * 1e6          # eV um
C_UM = sc.c * 1e6                            # um/s
E2 = N_CLAD**2
K_REF = 2 * np.pi / WAVELENGTH


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def silicon(k0, dispersive=True):
    """Permittivity and energy weight eps_w of a one-oscillator silicon model."""
    if not dispersive:
        return N_SI**2, N_SI**2
    x = (k0 * HBARC / OSCILLATOR_EV)**2
    x_ref = (K_REF * HBARC / OSCILLATOR_EV)**2
    eps = 1 + (N_SI**2 - 1) * (1 - x_ref) / (1 - x)
    return eps, eps + (eps - 1) * x / (1 - x)


def effective_index(k0, a, e1):
    """Solve the characteristic equation of azimuthal order one."""
    def f(n):
        u = a * k0 * np.sqrt(e1 - n**2)
        w = a * k0 * np.sqrt(n**2 - E2)
        j = jvp(1, u) / (u * jv(1, u))
        k = kvp(1, w) / (w * kv(1, w))
        return (j + k) * (e1 * j + E2 * k) - n**2 * (1 / u**2 + 1 / w**2)**2
    grid = np.linspace(1.0005 * N_CLAD, 0.999 * np.sqrt(e1), 400)
    values = f(grid)
    change = np.where(values[:-1] * values[1:] < 0)[0]
    assert len(change) == 1
    i = change[0]
    return brentq(f, grid[i], grid[i + 1], xtol=1e-14, rtol=1e-14)


def transverse_k(beta, k0, eps):
    return np.sqrt(eps * k0**2 - beta**2 + 0j)


def wall_columns(beta, k0, a, eps, q, f, fp):
    """(Ez, Hz, Ephi, Hphi) at the wall for unit Ez wave and unit Hz wave."""
    s = -beta * f / (q**2 * a)
    return (np.array([f, 0, s, 1j * k0 * eps * fp / q]),
            np.array([0, f, -1j * k0 * fp / q, s]))


def wall_matrix(beta, k0, a, e1):
    q1, q2 = transverse_k(beta, k0, e1), transverse_k(beta, k0, E2)
    core = wall_columns(beta, k0, a, e1, q1, jv(1, q1 * a), jvp(1, q1 * a))
    clad = wall_columns(beta, k0, a, E2, q2, hankel1(1, q2 * a), h1vp(1, q2 * a))
    source = wall_columns(beta, k0, a, e1, q1, hankel1(1, q1 * a), h1vp(1, q1 * a))
    return np.array([core[0], core[1], -clad[0], -clad[1]]).T, source


def returned_x(beta, k0, a, e1):
    """Field returned by the wall to a unit transverse dipole on the axis."""
    q = transverse_k(beta, k0, e1)
    m, s = wall_matrix(beta, k0, a, e1)
    amp = np.linalg.solve(m, -(beta * q / (4 * e1) * s[0] - 1j * k0 * q / 4 * s[1]))
    return 1j / q * (beta * amp[0] + 1j * k0 * amp[1])


def returned_z(beta, k0, a, e1, r0):
    """Same for a unit longitudinal dipole at radius r0, azimuthal orders +-1."""
    q = transverse_k(beta, k0, e1)
    m, s = wall_matrix(beta, k0, a, e1)
    amp = np.linalg.solve(m, -(1j * q**2 / (2 * e1) * jv(1, q * r0) * s[0]))
    return 2 * amp[0] * jv(1, q * r0)


def residue(func, beta0, step=1e-3):
    return ((func(beta0 + step) - func(beta0 - step)) * step / 2).real


def direct_imag(beta, k0, e1):
    """Imaginary part of the dipole's own field per unit beta, uniform core medium."""
    return (beta**2 / e1 + k0**2) / 4


def radiation_ratio(k0, a, e1):
    """Rate into the radiation continuum over the bulk rate, dipole on the axis."""
    t, w = np.polynomial.legendre.leggauss(200)
    theta = (t + 1) * np.pi / 4
    total = 0.0
    for th, wt in zip(theta, w * np.pi / 4):
        b = N_CLAD * k0 * np.sin(th)
        density = direct_imag(b, k0, e1) + returned_x(b, k0, a, e1).imag
        total += 2 * wt * N_CLAD * k0 * np.cos(th) * density
    return total / (2 / 3 * k0**3 * np.sqrt(e1))


class Mode:
    """HE11 mode: fields, energy, flux, group index and effective area."""

    def __init__(self, k0, a, dispersive=True, direction=1):
        self.k0, self.a = k0, a
        self.e1, weight = silicon(k0, dispersive)
        self.neff = effective_index(k0, a, self.e1)
        self.beta = direction * self.neff * k0
        m, _ = wall_matrix(self.beta, k0, a, self.e1)
        _, sing, vh = np.linalg.svd(m)
        assert sing[-1] < 1e-9 * sing[0]
        self.amp = vh[-1].conj()
        t, w = np.polynomial.legendre.leggauss(80)
        decay = k0 * np.sqrt(self.neff**2 - E2)
        electric, magnetic, self.flux = [], 0.0, 0.0
        for lo, hi, core in ((0, a, True), (a, a + 20 / decay, False)):
            r = lo + (t + 1) * (hi - lo) / 2
            area = 2 * np.pi * r * w * (hi - lo) / 2
            er, ep, ez, hr, hp, hz = self.fields(r, core)
            electric.append(np.sum(area * (abs(er)**2 + abs(ep)**2 + abs(ez)**2)))
            magnetic += np.sum(area * (abs(hr)**2 + abs(hp)**2 + abs(hz)**2))
            self.flux += np.sum(area * (er * hp.conj() - ep * hr.conj()).real)
        self.electric = self.e1 * electric[0] + E2 * electric[1]
        self.magnetic = magnetic
        self.norm = weight * electric[0] + E2 * electric[1]

    def fields(self, r, core):
        eps = self.e1 if core else E2
        q = transverse_k(self.beta, self.k0, eps)
        A, B = self.amp[:2] if core else self.amp[2:]
        f = jv(1, q * r) if core else hankel1(1, q * r)
        fp = jvp(1, q * r) if core else h1vp(1, q * r)
        b, k, p = self.beta, self.k0, 1j / q**2
        return (p * (b * q * A * fp + 1j * k / r * B * f),
                p * (1j * b / r * A * f - k * q * B * fp), A * f,
                p * (b * q * B * fp - 1j * eps * k / r * A * f),
                p * (1j * b / r * B * f + eps * k * q * A * fp), B * f)

    def group_index(self, dispersive=True):
        h = 1e-4 * self.k0
        beta = [k * effective_index(k, self.a, silicon(k, dispersive)[0])
                for k in (self.k0 - h, self.k0 + h)]
        return (beta[1] - beta[0]) / (2 * h)

    def area(self, r=1e-6, component=0, core=True):
        # factor 2: the linear mode is built from azimuthal orders +1 and -1
        eps = self.e1 if core else E2
        return self.norm / (eps * 2 * abs(self.fields(r, core)[component])**2)


def guided_rate(wavelength, diameter):
    """Guided rate in 1/s of the example dipole on the axis."""
    k0 = 2 * np.pi / wavelength
    mode = Mode(k0, diameter / 2)
    return (4 * np.pi * sc.alpha * k0 * C_UM * DIPOLE_LENGTH**2
            * mode.group_index() / (mode.e1 * mode.area()))


k0, a, e1 = K_REF, DIAMETER / 2, N_SI**2
mode = Mode(k0, a)
ng, area = mode.group_index(), mode.area()
v_number = k0 * a * np.sqrt(e1 - E2)
assert v_number < jn_zeros(0, 1)[0]

# equal electric and magnetic integrals; energy velocity equals group velocity
assert close(mode.electric, mode.magnetic, 1e-7)
assert close(mode.norm / mode.flux, ng, 1e-6)

# bulk emission: imaginary self-field from the closed dipole field, by differences
k1, h = N_SI * k0, 1e-3
g0, gh = k1, np.sin(k1 * h) / h
bulk_self = k0**2 * g0 + 2 * (gh - g0) / h**2 / e1
assert close(bulk_self, 2 / 3 * k0**2 * k1, 1e-4)

# guided rate from the pole of the classical self-field, several wires
table = []
for diameter in (0.30, 0.33, 0.36):
    m = Mode(k0, diameter / 2)
    n_group, a_eff = m.group_index(), m.area()
    formula = 3 / (4 * np.pi) * n_group / N_SI * (WAVELENGTH / N_SI)**2 / a_eff
    pole = residue(lambda b: returned_x(b, k0, diameter / 2, e1), m.beta)
    classical = 2 * np.pi * pole / bulk_self
    assert close(formula, classical, 1e-4)
    table.append((diameter, n_group, a_eff, formula, classical))
guided_ratio = table[-1][3]

# position and orientation: longitudinal dipole away from the axis
r_off = 0.09
area_z = mode.area(r_off, 2)
z_formula = 3 / (4 * np.pi) * ng / N_SI * (WAVELENGTH / N_SI)**2 / area_z
z_pole = residue(lambda b: returned_z(b, k0, a, e1, r_off), mode.beta)
z_classical = 2 * np.pi * z_pole / bulk_self
assert close(z_formula, z_classical, 1e-4)

# between the cladding light line and the core line only the pole may emit
for b in (1.6 * k0, 3.2 * k0):
    d_imag = direct_imag(b, k0, e1)
    assert abs(d_imag + returned_x(b, k0, a, e1).imag) < 1e-8 * d_imag

# radiation continuum: a very thin wire must give the electrostatic screening law
thin = radiation_ratio(k0, 0.001, e1)
assert close(thin, N_CLAD / N_SI * (2 * E2 / (e1 + E2))**2, 0.01)
rad_ratio = radiation_ratio(k0, a, e1)

# material dispersion changes n_g and A but not their ratio
flat = Mode(k0, a, dispersive=False)
ng_flat, area_flat = flat.group_index(False), flat.area()
assert close(ng / area, ng_flat / area_flat, 1e-6)
assert ng / ng_flat > 1.01

# jump of the effective area across the wall
edge_in, edge_out = mode.area(a), mode.area(a, 0, False)
assert close(edge_out / edge_in, E2 / e1, 1e-6)

# directions: equal for a linear dipole, unequal for one rotating in the radial-axial plane
back = Mode(k0, a, direction=-1)


def coupling(m, dipole):
    er, _, ez = m.fields(r_off, True)[:3]
    return abs(dipole[0] * np.conj(er) + dipole[1] * np.conj(ez))**2 / m.norm


linear, rotating = np.array([1, 1]) / np.sqrt(2), np.array([1, 1j]) / np.sqrt(2)
assert close(coupling(mode, linear), coupling(back, linear), 1e-7)
c_pair = np.array([coupling(mode, rotating), coupling(back, rotating)])
one_way = c_pair.max() / c_pair.sum()
assert one_way > 0.55

# golden rule and mode count: diagonalize emitter plus a comb of guided modes
omega = k0 * C_UM
rate_g = guided_rate(WAVELENGTH, DIAMETER)
v_group = C_UM / ng
length = 8 * v_group / rate_g
g2 = 2 * np.pi * sc.alpha * C_UM * omega * DIPOLE_LENGTH**2 / (e1 * area * length)
detuning = v_group * 2 * np.pi * (np.arange(-300, 301) + 0.3) / length
levels = np.concatenate(([0.0], detuning, detuning)) / rate_g
H = np.diag(levels)
H[0, 1:] = H[1:, 0] = np.sqrt(g2) / rate_g
energy, vectors = np.linalg.eigh(H)
survival = []
for t in (1.0, 2.0):
    p = abs(np.sum(vectors[0]**2 * np.exp(-1j * energy * t)))**2
    survival.append(p)
    assert abs(p - np.exp(-t)) < 0.005   # finite bandwidth of the comb

# one reflecting end: driven one-dimensional wave against 1 + r cos(2 beta s)
r_facet = (mode.neff - 1) / (mode.neff + 1)
b = mode.beta
for s in (0.2, 0.47):
    ph = np.exp(1j * b * s)
    M = np.array([[ph, -1 / ph, -ph, 0],
                  [1j * b * ph, 1j * b / ph, -1j * b * ph, 0],
                  [0, 1, 1, -1], [0, 1j * b, -1j * b, -1j * k0]])
    sol = np.linalg.solve(M, np.array([0, -1, 0, 0], complex))
    ratio = (sol[0] * ph).imag * 2 * b
    assert close(ratio, 1 + r_facet * np.cos(2 * b * s), 1e-9)

bulk_rate = 4 / 3 * N_SI * sc.alpha * omega * (k0 * DIPOLE_LENGTH)**2
assert close(rate_g / bulk_rate, table[-1][4], 1e-4)
rate_rad = rad_ratio * bulk_rate
photon_ev = k0 * HBARC
thermal = 1 / np.expm1(photon_ev / (sc.k * 300 / sc.e))
line_width, loss_db, nonrad_ns = 0.05, 2.0, 10.0
loss = loss_db * np.log(10) / 10 * 1e-4
nonrad = 1e9 / nonrad_ns

print(f"wavelength {WAVELENGTH*1e3:.0f} nm, photon energy {photon_ev:.4f} eV")
print(f"wire diameter {DIAMETER*1e3:.0f} nm, cross-section {np.pi*a*a:.4f} um2")
print(f"index silicon {N_SI}, silica {N_CLAD}")
print(f"silicon oscillator energy {OSCILLATOR_EV} eV")
print(f"bulk silicon group index (model) {silicon(k0)[1]/N_SI:.3f}")
print(f"V number {v_number:.3f}, next mode at {jn_zeros(0,1)[0]:.3f}")
print(f"effective index {mode.neff:.4f}")
print(f"group index {ng:.4f}, from energy/flux {mode.norm/mode.flux:.4f}")
print(f"effective area on axis {area:.5f} um2")
print(f"(lambda/n)^2 in silicon {(WAVELENGTH/N_SI)**2:.5f} um2")
print("diameter nm | n_g | A um2 | guided/bulk formula | from pole")
for d, n_, a_, f_, c_ in table:
    print(f"  {d*1e3:.0f} | {n_:.4f} | {a_:.5f} | {f_:.5f} | {c_:.5f}")
print(f"no material dispersion: n_g {ng_flat:.4f}, A {area_flat:.5f} um2")
print(f"n_g/A with {ng/area:.4f}, without {ng_flat/area_flat:.4f} 1/um2")
print(f"error if n_g with, A without dispersion {100*(area/area_flat-1):.2f} %")
print(f"dipole length x {DIPOLE_LENGTH*1e3:.1f} nm")
print(f"bulk rate {bulk_rate:.4e} 1/s, lifetime {1e9/bulk_rate:.1f} ns")
print(f"guided rate {rate_g:.4e} 1/s, both directions")
print(f"radiation-mode rate/bulk {rad_ratio:.5f}, rate {rate_rad:.3e} 1/s")
print(f"radiative lifetime in wire {1e9/(rate_g+rate_rad):.1f} ns")
print(f"guided fraction of radiation {rate_g/(rate_g+rate_rad):.4f}")
print("radial dipole: place | A um2 | guided rate over axis value")
for name, value, eps in (("r = 90 nm", mode.area(r_off), e1),
                         ("wall, inside", edge_in, e1),
                         ("wall, outside", edge_out, E2)):
    print(f"  {name} | {value:.5f} | {e1*area/(eps*value):.4f}")
print(f"longitudinal dipole at 90 nm: A {area_z:.5f} um2")
print(f"  guided/bulk formula {z_formula:.5f}, from pole {z_classical:.5f}")
print(f"dipole rotating in radial-axial plane at 90 nm: larger one-way share {one_way:.4f}")
print(f"survival at 1 and 2 lifetimes {survival[0]:.4f}, {survival[1]:.4f}")
print(f"  exponential law {np.exp(-1):.4f}, {np.exp(-2):.4f}")
print(f"thin-wire radiation/bulk {thin:.6f}")
print("neglected effects:")
print(f"facet to air, plane-wave formula (too low for this narrow mode): rate swing +-{100*r_facet:.0f} %")
fringe = WAVELENGTH**2 / (2 * ng * line_width)
print(f"  fringe first nearly vanishes at {fringe:.1f} um for a flat {line_width*1e3:.0f} nm line, then partly returns")
for w in (1.525, 1.575):
    print(f"guided rate at {w*1e3:.0f} nm: {100*(guided_rate(w,DIAMETER)/rate_g-1):+.2f} %")
for d in (0.35, 0.37):
    change = 100 * (guided_rate(WAVELENGTH, d) / rate_g - 1)
    print(f"guided rate at diameter {d*1e3:.0f} nm: {change:+.2f} %")
print(f"loss {loss_db:.0f} dB/cm: relative pole half-width {loss/(2*mode.beta):.1e}")
print(f"thermal photons per mode at 300 K {thermal:.1e}")
print(f"local-field factor on the rate, empty cavity {(3*e1/(2*e1+1))**2:.2f}")
print(f"local-field factor on the rate, virtual cavity {((e1+2)/3)**2:.1f}")
print(f"guided yield without local-field correction, {nonrad_ns:.0f} ns non-radiative decay: "
      f"{100*rate_g/(rate_g+rate_rad+nonrad):.2f} %")
print("tests ok")
```

Output:

```
wavelength 1550 nm, photon energy 0.7999 eV
wire diameter 360 nm, cross-section 0.1018 um2
index silicon 3.48, silica 1.444
silicon oscillator energy 4.0 eV
bulk silicon group index (model) 3.613
V number 2.310, next mode at 2.405
effective index 2.2041
group index 4.7186, from energy/flux 4.7186
effective area on axis 0.08205 um2
(lambda/n)^2 in silicon 0.19838 um2
diameter nm | n_g | A um2 | guided/bulk formula | from pole
  300 | 3.9926 | 0.09958 | 0.54568 | 0.54567
  330 | 4.6028 | 0.08649 | 0.72427 | 0.72427
  360 | 4.7186 | 0.08205 | 0.78263 | 0.78263
no material dispersion: n_g 4.5725, A 0.07951 um2
n_g/A with 57.5070, without 57.5070 1/um2
error if n_g with, A without dispersion 3.20 %
dipole length x 0.1 nm
bulk rate 6.7616e+06 1/s, lifetime 147.9 ns
guided rate 5.2918e+06 1/s, both directions
radiation-mode rate/bulk 0.12710, rate 8.594e+05 1/s
radiative lifetime in wire 162.6 ns
guided fraction of radiation 0.8603
radial dipole: place | A um2 | guided rate over axis value
  r = 90 nm | 0.14446 | 0.5680
  wall, inside | 2.40689 | 0.0341
  wall, outside | 0.41441 | 1.1500
longitudinal dipole at 90 nm: A 0.21198 um2
  guided/bulk formula 0.30294, from pole 0.30294
dipole rotating in radial-axial plane at 90 nm: larger one-way share 0.9909
survival at 1 and 2 lifetimes 0.3684, 0.1353
  exponential law 0.3679, 0.1353
thin-wire radiation/bulk 0.035820
neglected effects:
facet to air, plane-wave formula (too low for this narrow mode): rate swing +-38 %
  fringe first nearly vanishes at 5.1 um for a flat 50 nm line, then partly returns
guided rate at 1525 nm: +5.32 %
guided rate at 1575 nm: -5.29 %
guided rate at diameter 350 nm: -1.14 %
guided rate at diameter 370 nm: +0.18 %
loss 2 dB/cm: relative pole half-width 2.6e-06
thermal photons per mode at 300 K 3.7e-14
local-field factor on the rate, empty cavity 2.08
local-field factor on the rate, virtual cavity 22.1
guided yield without local-field correction, 10 ns non-radiative decay: 4.99 %
tests ok
```
